# Trap time constant from one harmonic in deep-level transient Fourier spectroscopy: verification in Python

```python
"""Deep-level transient Fourier spectroscopy: time constant from one harmonic.

Result under test: for C(t) = B + A exp(-(t+t0)/tau) on a full window Tw,
    tau = b_n / (n omega a_n),  omega = 2 pi / Tw,  n >= 1,
where a_n, b_n are the cosine and sine coefficients (prefactor 2/Tw).
B: constant baseline, A: amplitude at pulse end, t0: delay before the window.
SI units inside, except capacitances in transients, which are in fF.
The example is an n-type silicon Schottky diode with one acceptor level.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import airy

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e

# Inputs: rough values typical of silicon and of the named centres
T = 220.0
kT = kB * T
Ea, sigma = 0.44 * q, 1e-19             # phosphorus-vacancy regime
Ea2, sigma2, share2 = 0.42 * q, 2e-19, 0.20   # divacancy regime
ND, NT = 1e21, 2e19
eps = 11.7 * const.epsilon_0
area = 1e-6
V_pulse, V_total = 0.6, 5.6            # total band bending in volts
ml, mt = 0.92 * m0, 0.19 * m0
Tw, t0 = 0.200, 0.002
omega = 2 * np.pi / Tw
F_break = 3e7                          # rough breakdown field, V/m
donor_binding = 0.045 * q

# Thermal emission by detailed balance, degeneracy factor one
m_valley = (ml * mt**2) ** (1 / 3)
m_cond = 3 / (1 / ml + 2 / mt)


def band_density(temp):
    return 12 * (m_valley * kB * temp / (2 * np.pi * hbar**2)) ** 1.5


def emission_rate(temp, energy, cross_section):
    speed = np.sqrt(3 * kB * temp / m_cond)
    return (cross_section * speed * band_density(temp)
            * np.exp(-energy / (kB * temp)))


Nc = band_density(T)
dos_integral = quad(lambda u: np.sqrt(u) * np.exp(-u), 0, 60)[0]
Nc_direct = (6 * (2 * m_valley * kT) ** 1.5 / (2 * np.pi**2 * hbar**3)
             * dos_integral)
assert abs(Nc_direct / Nc - 1) < 1e-6
tau = 1 / emission_rate(T, Ea, sigma)
tau2 = 1 / emission_rate(T, Ea2, sigma2)
sensitivity = -(Ea / kT + 2) / T
h = 0.01
finite_difference = -(np.log(emission_rate(T + h, Ea, sigma))
                      - np.log(emission_rate(T - h, Ea, sigma))) / (2 * h)
assert abs(finite_difference / sensitivity - 1) < 1e-6


# Depletion model: traps filled at depth > W-lam, empty at depth < x1
def diode(trap_density):
    n0 = ND - trap_density
    phi = Ea - kT * np.log(Nc / n0)
    lam = np.sqrt(2 * eps * phi / (q**2 * n0))

    def width(filled, volts, x1):
        u = trap_density * (1 - filled)
        rest = (u * lam**2 + (trap_density - u) * x1**2
                - 2 * eps * volts / q)
        root = np.sqrt((u * lam) ** 2 - (n0 + u) * rest)
        return (u * lam + root) / (n0 + u)

    x1 = width(0.0, V_pulse, 0.0) - lam
    return n0, phi, lam, x1, lambda s: width(s, V_total, x1)


n0, phi, lam, x1, width_at = diode(NT)
assert 0 < x1 < width_at(0.0) - lam
W = width_at(0.0)
B = eps * area / W * 1e15
A = eps * area / width_at(1.0) * 1e15 - B


def charge_and_voltage(edge, inner, filled):
    cells = 400000
    dx = edge / cells
    x = (np.arange(cells) + 0.5) * dx
    occupancy = np.where(x < x1, 0.0, np.where(x < inner, filled, 1.0))
    rho = q * (ND - NT * occupancy)
    return area * rho.sum() * dx, (x * rho).sum() * dx / eps


W_mid = width_at(0.4)
Q_a, V_a = charge_and_voltage(W_mid * 0.995, W_mid - lam, 0.4)
Q_b, V_b = charge_and_voltage(W_mid * 1.005, W_mid - lam, 0.4)
V_mid = charge_and_voltage(W_mid, W_mid - lam, 0.4)[1]
assert abs(V_mid / V_total - 1) < 1e-5
assert abs((Q_b - Q_a) / (V_b - V_a) / (eps * area / W_mid) - 1) < 1e-3

# Fourier coefficients from their definition, by Gauss quadrature
nodes, node_weights = np.polynomial.legendre.leggauss(240)


def coefficients(signal, n, end=Tw):
    t = 0.5 * end * (nodes + 1)
    w = 0.5 * end * node_weights * 2 / Tw
    y = signal(t)
    return (np.sum(w * y * np.cos(n * omega * t)),
            np.sum(w * y * np.sin(n * omega * t)))


def ratio_tau(signal, n, end=Tw):
    a, b = coefficients(signal, n, end)
    return b / (n * omega * a)


def closed_coefficients(amp, decay, n, delay=t0):
    x = n * omega * decay
    K = 2 * amp / Tw * np.exp(-delay / decay) * (-np.expm1(-Tw / decay))
    return K * decay / (1 + x**2), K * decay * x / (1 + x**2)


def ideal(t):
    return B + A * np.exp(-(t + t0) / tau)


for amp, base, delay, decay in [(A, B, t0, tau), (50.0, -9e3, 0.01, 0.08),
                                (-700.0, 0.0, 0.0, 0.012)]:
    def trial(t):
        return base + amp * np.exp(-(t + delay) / decay)
    for n in (1, 2, 3):
        measured = coefficients(trial, n)
        expected = closed_coefficients(amp, decay, n, delay)
        assert np.allclose(measured, expected, rtol=1e-7, atol=1e-8)
        assert abs(ratio_tau(trial, n) / decay - 1) < 1e-7
a1, b1 = coefficients(ideal, 1)
a2, b2 = coefficients(ideal, 2)
mean_value = coefficients(ideal, 0)[0] / 2
mean_expected = B + A * tau / Tw * np.exp(-t0 / tau) * (1 - np.exp(-Tw / tau))
assert abs(mean_value - mean_expected) < 1e-6
recovered = [ratio_tau(ideal, n) for n in (1, 2, 3)]

# A window that misses a small fraction lets the baseline back in
missing = 1e-4
tau_short = ratio_tau(ideal, 1, Tw * (1 - missing))
tau_short_estimate = b1 / (omega * (a1 - 2 * missing * B))
assert abs(tau_short / tau_short_estimate - 1) < 1e-3

# A linear drift enters the sine coefficient only
drift = 1.0
tau_drift = ratio_tau(lambda t: ideal(t) + drift * t / Tw, 1)
assert abs(tau_drift / ((b1 - drift / np.pi) / (omega * a1)) - 1) < 1e-7


# Sampled transient: discrete sums and their exact inversion
def invert_samples(a, b, n, N):
    theta = 2 * np.pi * n / N
    R = b / a
    r = R / (np.sin(theta) + R * np.cos(theta))
    return -(Tw / N) / np.log(r)


def sampled_taus(n, N):
    spectrum = np.fft.fft(ideal(np.arange(N) * Tw / N))[n] * 2 / N
    a, b = spectrum.real, -spectrum.imag
    return b / (n * omega * a), invert_samples(a, b, n, N)


for n, N in [(1, 64), (2, 64), (1, 500), (3, 500)]:
    assert abs(sampled_taus(n, N)[1] / tau - 1) < 1e-7
fine_N = 4000
leading = -(Tw / fine_N) / (2 * tau) * (1 + (omega * tau) ** 2)
assert abs((sampled_taus(1, fine_N)[0] / tau - 1) / leading - 1) < 0.02
naive64, exact64 = sampled_taus(1, 64)
naive500, exact500 = sampled_taus(1, 500)

# White noise on the samples
N, noise = 500, 2.0
coefficient_noise = noise * np.sqrt(2 / N)
noise_predicted = coefficient_noise * np.sqrt(1 / a1**2 + 1 / b1**2)
rng = np.random.default_rng(7)
times = np.arange(N) * Tw / N
records = ideal(times) - B + noise * rng.standard_normal((4000, N))
a_noisy = records @ np.cos(omega * times) * 2 / N
b_noisy = records @ np.sin(omega * times) * 2 / N
noise_simulated = np.std(invert_samples(a_noisy, b_noisy, 1, N)) / tau
assert abs(noise_simulated / noise_predicted - 1) < 0.06


def noise_factor(y):
    x = 2 * np.pi / y
    return (1 + x**2) ** 1.5 * y / (2 * x * (-np.expm1(-y)))


assert abs(coefficient_noise * noise_factor(Tw / tau)
           / abs(A * np.exp(-t0 / tau)) / noise_predicted - 1) < 1e-6
best = minimize_scalar(noise_factor, bounds=(1, 20), method="bounded")


# Several rates: mean of tau weighted by cosine coefficients
def mixture_tau(weights, taus, n):
    a = closed_coefficients(weights, taus, n)[0]
    return np.sum(a * taus) / np.sum(a)


def mixture_direct(weights, taus, n):
    def signal(t):
        return np.array([np.sum(weights * np.exp(-(s + t0) / taus))
                         for s in t])
    return ratio_tau(signal, n)


pair_w, pair_tau = np.array([1 - share2, share2]), np.array([tau, tau2])
mixed = [mixture_tau(pair_w, pair_tau, n) for n in (1, 2)]
for n in (1, 2):
    assert abs(mixture_direct(pair_w, pair_tau, n) / mixed[n - 1] - 1) < 1e-7


# Nonlinear capacitance: the bias must scale with trap density
def nonlinear_bias(trap_density):
    w_of = diode(trap_density)[4]
    return ratio_tau(lambda t: eps * area * 1e15
                     / w_of(np.exp(-(t + t0) / tau)), 1) / tau - 1


bias_nonlinear = nonlinear_bias(NT)
assert abs(bias_nonlinear / nonlinear_bias(NT / 2) - 2) < 0.2

# Recapture in the free-carrier tail
debye = np.sqrt(eps * kT / (q**2 * n0))
x = np.linspace(x1, W, 4001)
g = np.exp((lam**2 - (W - x) ** 2) / (2 * debye**2))
edge_w, edge_tau = x / (1 + g), tau / (1 + g)
tau_edge = mixture_tau(edge_w, edge_tau, 1)
assert abs(mixture_direct(edge_w, edge_tau, 1) / tau_edge - 1) < 1e-6
g_test, t_test = 0.5, 1.3
ode = solve_ivp(lambda t, f: -f + g_test * (1 - f), (0, t_test), [1.0],
                rtol=1e-9, atol=1e-11)
f_end = g_test / (1 + g_test)
f_formula = f_end + (1 - f_end) * np.exp(-(1 + g_test) * t_test)
assert abs(ode.y[0, -1] - f_formula) < 1e-7


# Tunnelling-assisted emission; field along a cube axis
def tunnel_exponent(field, mass):
    return (hbar * q * field) ** 2 / (24 * mass * kT**3)


F_peak = q * (n0 * W + NT * (W - lam)) / eps
p = (hbar**2 * q**2 * F_peak**2 / (2 * m_cond)) ** (1 / 3) / kT
airy_integral = quad(lambda s: airy(-s)[0] ** 2 * np.exp(-p * s),
                     -12, 40 / p, limit=1000, epsabs=1e-11)[0]
airy_gain = airy_integral * 2 * np.sqrt(np.pi * p)
assert abs(airy_gain / np.exp(tunnel_exponent(F_peak, m_cond)) - 1) < 1e-6
x_in = np.linspace(x1, W - lam, 2001)
F_in = q * ND * (W - x_in) / eps
gain = (4 * np.exp(tunnel_exponent(F_in, mt))
        + 2 * np.exp(tunnel_exponent(F_in, ml))) / 6
tau_tunnel = mixture_tau(x_in, tau / gain, 1)

neutral_ratio = 2 * n0 / Nc * np.exp(donor_binding / kT)
neutral_fraction = neutral_ratio / (1 + neutral_ratio)


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def percent(value):
    return 100 * (value / tau - 1)


show("temperature", T, "K")
show("trap depth; second trap depth", Ea / q, f"eV; {Ea2/q:.3g} eV")
show("capture cross sections", sigma * 1e4, f"cm2; {sigma2*1e4:.3g} cm2")
show("donor density", ND * 1e-6, "cm^-3")
show("trap density", NT * 1e-6, "cm^-3")
show("diode area", area * 1e6, "mm2")
show("band bending in pulse; in window", V_pulse, f"V; {V_total:.3g} V")
show("relative permittivity", eps / const.epsilon_0, "")
show("valley masses", ml / m0, f"m_e; {mt/m0:.3g} m_e")
show("conductivity mass", m_cond / m0, "m_e")
show("band density of states", Nc * 1e-6, "cm^-3")
show("window; delay", Tw * 1e3, f"ms; {t0*1e3:.3g} ms")
show("Fermi level above trap", phi / q, "eV")
show("depletion width", W * 1e9, "nm")
show("filled edge layer", lam * 1e9, "nm")
show("inner edge of filled traps", x1 * 1e9, "nm")
show("baseline B", B, "fF", 7)
show("amplitude A", A, "fF")
show("mean of transient a0/2", mean_value, "fF", 7)
show("tau from emission law", tau * 1e3, "ms", 6)
show("omega", omega, "rad/s", 6)
show("a1", a1, "fF", 6)
show("b1", b1, "fF", 6)
show("b1/a1", b1 / a1, "", 6)
show("a2", a2, "fF", 6)
show("b2", b2, "fF", 6)
for n in (1, 2, 3):
    show(f"tau from harmonic {n}", recovered[n - 1] * 1e3, "ms", 6)
show("missing part of window", 100 * missing, "%")
show("tau with short window", tau_short * 1e3, "ms")
show("baseline drift over window", drift, "fF")
show("tau shift from drift", percent(tau_drift), "%", 3)
show("64 samples: continuous formula", naive64 * 1e3, "ms")
show("64 samples: discrete formula", exact64 * 1e3, "ms", 6)
show("500 samples: continuous formula", naive500 * 1e3, "ms")
show("500 samples: discrete formula", exact500 * 1e3, "ms", 6)
show("noise per sample, 500 samples", noise, "fF")
show("tau scatter predicted", 100 * noise_predicted, "%", 3)
show("tau scatter simulated", 100 * noise_simulated, "%", 3)
show("best Tw/tau; used Tw/tau", best.x, f"; {Tw/tau:.3g}", 3)
show("second trap tau", tau2 * 1e3, "ms")
show("second trap share", 100 * share2, "%")
show("two traps: tau from harmonic 1", mixed[0] * 1e3, "ms")
show("two traps: tau from harmonic 2", mixed[1] * 1e3, "ms")
show("tau shift, nonlinear capacitance", 100 * bias_nonlinear, "%", 3)
show("Debye length", debye * 1e9, "nm")
show("tau shift, edge recapture", percent(tau_edge), "%", 3)
show("peak field", F_peak * 1e-8, "MV/cm", 3)
show("peak field / rough breakdown field", F_peak / F_break, "", 3)
show("tau shift, tunnelling", percent(tau_tunnel), "%", 3)
show("tau shift for +0.1 K", 100 * np.expm1(0.1 * sensitivity), "%", 3)
show("carrier density / band density", n0 / Nc, "", 3)
show("neutral donor fraction in bulk", 100 * neutral_fraction, "%", 3)
print("success")
```

It prints:

```
temperature: 220 K
trap depth; second trap depth: 0.44 eV; 0.42 eV
capture cross sections: 1e-15 cm2; 2e-15 cm2
donor density: 1e+15 cm^-3
trap density: 2e+13 cm^-3
diode area: 1 mm2
band bending in pulse; in window: 0.6 V; 5.6 V
relative permittivity: 11.7
valley masses: 0.92 m_e; 0.19 m_e
conductivity mass: 0.25833 m_e
band density of states: 1.7231e+19 cm^-3
window; delay: 200 ms; 2 ms
Fermi level above trap: 0.25469 eV
depletion width: 2701.4 nm
filled edge layer: 579.72 nm
inner edge of filled traps: 308.98 nm
baseline B: 38348.03 fF
amplitude A: -234.1 fF
mean of transient a0/2: 38308.99 fF
tau from emission law: 35.4199 ms
omega: 31.4159 rad/s
a1: -34.8889 fF
b1: -38.8226 fF
b1/a1: 1.11275
a2: -13.1179 fF
b2: -29.1938 fF
tau from harmonic 1: 35.4199 ms
tau from harmonic 2: 35.4199 ms
tau from harmonic 3: 35.4199 ms
missing part of window: 0.01 %
tau with short window: 29.035 ms
baseline drift over window: 1 fF
tau shift from drift: 0.82 %
64 samples: continuous formula: 32.148 ms
64 samples: discrete formula: 35.4199 ms
500 samples: continuous formula: 34.976 ms
500 samples: discrete formula: 35.4199 ms
noise per sample, 500 samples: 2 fF
tau scatter predicted: 0.487 %
tau scatter simulated: 0.485 %
best Tw/tau; used Tw/tau: 4.6 ; 5.65
second trap tau: 6.1667 ms
second trap share: 20 %
two traps: tau from harmonic 1: 33.453 ms
two traps: tau from harmonic 2: 31.106 ms
tau shift, nonlinear capacitance: -0.271 %
Debye length: 111.84 nm
tau shift, edge recapture: -1.39 %
peak field: 0.0416 MV/cm
peak field / rough breakdown field: 0.139
tau shift, tunnelling: -0.779 %
tau shift for +0.1 K: -1.14 %
carrier density / band density: 5.69e-05
neutral donor fraction in bulk: 0.122 %
success
```
